# One Hole and One Flipped Spin on the Frustrated Triangular Lattice: verification in Python

```python
# RESULT UNDER TEST: infinite-U Hubbard model, triangular lattice, one hole whose
# hopping amplitude is +t (frustrated sign).  With one flipped spin the lowest energy
# is below the fully polarised minimum E_FM on every L x L torus, L >= 3:
#     E_1 <= E_FM - t*(6 - gamma(2 k0))/N  <  E_FM,   N = L*L,
# and a hole-flip bound state survives on the infinite lattice.
# gamma(k): sum of exp(i k.delta) over six neighbours; k0: minimiser of gamma with
# 2*k0 not a reciprocal vector; Q: total momentum; r: flipped spin minus hole position.
# Lattice coordinates refer to a1, a2 at 120 degrees.  Energies in units of t
# unless a unit is printed.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.optimize import brentq
from scipy import constants as const

NEAR = [(1, 0), (0, 1), (-1, -1), (-1, 0), (0, -1), (1, 1)]
SECOND = [(1, -1), (1, 2), (-2, -1), (-1, 1), (-1, -2), (2, 1)]


def hop_sum(k1, k2, hops=NEAR):
    return sum(np.cos(k1 * dx + k2 * dy) for dx, dy in hops)


def momentum_grid(L):
    k = 2 * np.pi * np.arange(L) / L
    return np.meshgrid(k, k, indexing="ij")


def polarised_minimum(L, t2=0.0):
    k1, k2 = momentum_grid(L)
    return np.min(hop_sum(k1, k2) + t2 * hop_sum(k1, k2, SECOND))


def pair_matrix(L, Q=(0.0, 0.0), t2=0.0):
    """Hole plus flipped spin at total momentum Q, basis r != 0."""
    H = np.zeros((L * L, L * L), complex)
    for hops, amplitude in ((NEAR, 1.0), (SECOND, t2)):
        if amplitude == 0.0:
            continue
        for dx, dy in hops:
            phase = amplitude * np.exp(-1j * (Q[0] * dx + Q[1] * dy))
            for x in range(L):
                for y in range(L):
                    if x == 0 and y == 0:
                        continue
                    nx, ny = (x - dx) % L, (y - dy) % L
                    if nx == 0 and ny == 0:      # hole and flipped spin trade places
                        nx, ny = (-dx) % L, (-dy) % L
                    H[nx * L + ny, x * L + y] += phase
    H = H[1:, 1:]
    assert np.allclose(H, H.conj().T)
    return H


def scan_momenta(L):
    k = 2 * np.pi * np.arange(L) / L
    return np.array([[np.linalg.eigvalsh(pair_matrix(L, (p, q)))[0] for q in k]
                     for p in k])


def torus_adjacency(L):
    A = np.zeros((L * L, L * L))
    for x in range(L):
        for y in range(L):
            for dx, dy in NEAR:
                A[((x + dx) % L) * L + (y + dy) % L, x * L + y] = 1.0
    return A


def configuration_graph(A):
    """All states (hole h, flipped spin m), every allowed move with amplitude +1."""
    n = len(A)
    states = [(h, m) for h in range(n) for m in range(n) if h != m]
    index = {s: i for i, s in enumerate(states)}
    G = np.zeros((len(states), len(states)))
    for (h, m), i in index.items():
        for j in np.nonzero(A[h])[0]:
            G[index[(j, h) if j == m else (j, m)], i] += 1.0
    return G


def projected_fermions(A, n_up, n_down):
    """-sum c^dag c from Jordan-Wigner matrices, double occupancy removed."""
    n = len(A)
    Z, low = sp.diags([1.0, -1.0]), sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    ops = []
    for mode in range(2 * n):
        op = sp.identity(1)
        for p in range(2 * n):
            op = sp.kron(op, Z if p < mode else low if p == mode else sp.identity(2))
        ops.append(op.tocsr())
    num = np.array([(c.T @ c).diagonal() for c in ops])
    up, down = num[:n], num[n:]
    keep = ((up.sum(0) == n_up) & (down.sum(0) == n_down)
            & ((up * down).sum(0) == 0))
    H = sp.csr_matrix((4 ** n, 4 ** n))
    for s in (0, n):
        for i in range(n):
            for j in range(n):
                if A[i, j]:
                    H = H - ops[s + i].T @ ops[s + j]
    keep = np.nonzero(keep)[0]
    return H.toarray()[np.ix_(keep, keep)]


def hubbard_one_hole_one_flip(L, U):
    """Unprojected model: two holes in the up band, one down electron."""
    N = L * L
    A, one = sp.csr_matrix(torus_adjacency(L)), sp.identity(N)
    i, j = np.triu_indices(N, 1)
    P = len(i)
    col = np.arange(P)
    B = sp.csr_matrix((np.r_[np.ones(P), -np.ones(P)] / np.sqrt(2),
                       (np.r_[i * N + j, j * N + i], np.r_[col, col])), (N * N, P))
    two_holes = B.T @ (sp.kron(A, one) + sp.kron(one, A)) @ B
    double = np.ones((P, N))
    double[col, i] = 0.0
    double[col, j] = 0.0
    return (sp.kron(two_holes, one) - sp.kron(sp.identity(P), A)
            + U * sp.diags(double.ravel())).tocsr()


def magnon_without_hole(L, U):
    N = L * L
    A, one = torus_adjacency(L), np.eye(N)
    H = np.kron(A, one) - np.kron(one, A) + U * np.diag((1 - one).ravel())
    return np.linalg.eigvalsh(H)[0]


# ---- signs and mechanism on open clusters, from fermion operators
triangle = np.ones((3, 3)) - np.eye(3)
diamond = np.ones((4, 4)) - np.eye(4)
diamond[0, 3] = diamond[3, 0] = 0.0
for name, A in (("triangle", triangle), ("diamond", diamond)):
    n = len(A)
    flip = np.linalg.eigvalsh(projected_fermions(A, n - 2, 1))
    pol = np.linalg.eigvalsh(projected_fermions(A, n - 1, 0))
    assert np.allclose(flip, np.linalg.eigvalsh(configuration_graph(A)), atol=1e-10)
    assert np.allclose(pol, np.linalg.eigvalsh(A), atol=1e-10)
    assert flip[0] < pol[0] - 1e-6
    print(f"open {name}: polarised {pol[0]:.5f} t, one flip {flip[0]:.5f} t")

# ---- periodic clusters: variational bound and scan over all total momenta
print("L | E_FM/t | bound/t | lowest Q=0 /t | lowest all Q /t | number of Q at minimum")
lowest = {}
for L in (3, 4, 5, 6, 9, 12):
    N = L * L
    k1, k2 = momentum_grid(L)
    gam = hop_sum(k1, k2)
    e_fm = gam.min()
    choices = [(a, b) for a in range(L) for b in range(L)
               if gam[a, b] < e_fm + 1e-9 and ((2 * a) % L or (2 * b) % L)]
    assert choices
    ka, kb = 2 * np.pi * np.array(choices[0]) / L
    bound = e_fm - (6 - hop_sum(2 * ka, 2 * kb)) / N
    x, y = np.divmod(np.arange(1, N), L)
    trial = np.sin(ka * x + kb * y)
    H0 = pair_matrix(L).real
    assert abs(trial @ H0 @ trial / (trial @ trial) - bound) < 1e-10
    levels = scan_momenta(L)
    e_min = levels.min()
    lowest[L] = e_min
    assert e_min <= bound + 1e-10 and bound < e_fm - 1e-6
    count = int(np.sum(levels < e_min + 1e-8))
    print(f"{L} | {e_fm:.5f} | {bound:.5f} | {levels[0, 0]:.5f} | {e_min:.5f} | {count}")
    if L == 12:
        others = levels.copy()
        others[0, 0] = np.inf
        print(f"L=12: next lowest level at Q other than 0: {others.min():.5f} t")
        print(f"L=12: highest of the lowest levels over Q: {levels.max():.5f} t")

full_graph = np.linalg.eigvalsh(configuration_graph(torus_adjacency(4)))[0]
assert abs(full_graph - lowest[4]) < 1e-9
e_u = [np.linalg.eigvalsh(hubbard_one_hole_one_flip(3, U).toarray())[0]
       for U in (2000.0, 4000.0)]
extrapolated = 2 * e_u[1] - e_u[0]
assert abs(extrapolated - lowest[3]) < 1e-3      # remainder of order 1/U^2
print(f"3x3 Hubbard model extrapolated to infinite U: {extrapolated:.5f} t")


# ---- alternating (f-wave) bound-state equation
def channel_sum(E, L):
    k1, k2 = momentum_grid(L)
    weight = (2 / 3) * (np.sin(k1) + np.sin(k2) - np.sin(k1 + k2)) ** 2
    return np.mean(weight / (hop_sum(k1, k2) - E))


def channel_energy(L):
    return brentq(lambda E: channel_sum(E, L) - 1, -12.0, -3 - 1e-7, xtol=1e-13)


for L in (3, 6, 12):
    vals, vecs = np.linalg.eigh(pair_matrix(L).real)
    assert abs(vals[0] - channel_energy(L)) < 1e-8
    assert abs(vecs[:, 0].sum()) < 1e-8          # spin raising annihilates the state
    inversion_even = [v for v, w in zip(vals, vecs.T)
                      if np.allclose(w, w[[((-(i // L)) % L) * L + (-i) % L - 1
                                          if i % L else ((-(i // L)) % L) * L - 1
                                          for i in range(1, L * L)]], atol=1e-7)]
    assert not inversion_even or min(inversion_even) > -3 - 1e-8
e_inf = channel_energy(240)
assert abs(e_inf - channel_energy(120)) < 1e-9
slope = (channel_sum(-3 - 1e-4, 1500) - channel_sum(-3 - 1e-3, 1500)) / np.log(10)
slope_formula = 3 * np.sqrt(3) / (2 * np.pi)
assert abs(slope / slope_formula - 1) < 0.02
L = 24
vals, vecs = np.linalg.eigh(pair_matrix(L).real)
assert abs(vals[0] - e_inf) < 1e-4
prob = vecs[:, 0] ** 2
x, y = np.divmod(np.arange(1, L * L), L)
dist2 = np.min([(x - i) ** 2 + (y - j) ** 2 - (x - i) * (y - j)
                for i in (0, L) for j in (0, L)], axis=0)
rms = np.sqrt(prob @ dist2)
near_prob = prob[dist2 == 1].sum()
binding = -3 - e_inf
print(f"log slope of channel sum: numerical {slope:.4f}, formula {slope_formula:.4f}")
print(f"infinite lattice, Q=0: energy {e_inf:.6f} t, depth below -3t {binding:.6f} t")
print(f"24x24 cluster, Q=0: energy {vals[0]:.6f} t")
print(f"rms hole-flip distance {rms:.3f} periods; neighbour probability {near_prob:.3f}")

# ---- worked example: illustrative Hubbard-model inputs, not a prediction for a device.
# Direct exchange is left out; above about 0.05 t per bond it removes the infinite-U
# binding, and in a moire bilayer with t near 1 meV it can be several times larger.
t_meV, U_meV, period_nm, g_factor, eps_r, temp_K = 1.0, 100.0, 8.0, 10.0, 5.0, 1.6
meV = 1e-3 * const.e
mu_B = const.physical_constants["Bohr magneton"][0] / meV
kT = const.k * temp_K / meV
V_meV = const.e ** 2 / (4 * np.pi * const.epsilon_0 * eps_r * period_nm * 1e-9) / meV
density = 2 / (np.sqrt(3) * (period_nm * 1e-7) ** 2)
print(f"inputs: t {t_meV} meV, U {U_meV} meV, period {period_nm} nm")
print(f"inputs: g {g_factor}, relative permittivity {eps_r}, temperature {temp_K} K")
print(f"site density {density:.3e} cm^-2")
print(f"binding {binding * t_meV:.4f} meV = {binding * t_meV * meV / const.k:.3f} K")
print(f"rms hole-flip distance {rms * period_nm:.2f} nm")
print(f"field undoing the flip, infinite U: {binding * t_meV / (g_factor * mu_B):.3f} T")
print(f"thermal energy {kT:.4f} meV, binding/thermal {binding * t_meV / kT:.2f}")
print(f"unscreened-by-gates neighbour repulsion V {V_meV:.2f} meV")

# ---- two corrections: finite U (6x6 cluster, where the gain with a hole is about
# 0.05 meV larger than on 12x12) and second-neighbour hopping (12x12 cluster)
print(f"6x6 infinite U: one-flip minus polarised energy {lowest[6] + 3:.4f} t")
start = np.random.default_rng(7).normal(size=22680)
for label, U_used in (("U", U_meV), ("U-V (crude)", U_meV - V_meV)):
    u = U_used / t_meV
    H = hubbard_one_hole_one_flip(6, u)
    e_pair = eigsh(H, k=1, which="SA", v0=start, ncv=50, tol=1e-7,
                   return_eigenvectors=False)[0]
    e_mag = magnon_without_hole(6, u)
    J = 4 / u
    assert abs(e_mag / (-4.5 * J) - 1) < 0.05
    change = e_pair + 3
    assert change < 0 and change - e_mag < 0
    print(f"{label} = {U_used:.1f} meV: superexchange J {J * t_meV:.4f} meV")
    print(f"  flip without hole {e_mag * t_meV:.4f} meV, -4.5J {-4.5 * J * t_meV:.4f} meV")
    print(f"  flip with hole {change * t_meV:.4f} meV, "
          f"due to hole {(change - e_mag) * t_meV:.4f} meV")
    print(f"  fields undoing the flip: without hole "
          f"{-e_mag * t_meV / (g_factor * mu_B):.3f} T, "
          f"with hole {-change * t_meV / (g_factor * mu_B):.3f} T")
for t2 in (-0.1, 0.1):
    e_pol = polarised_minimum(12, t2)
    e_one = np.linalg.eigvalsh(pair_matrix(12, t2=t2))[0]
    print(f"second-neighbour hopping {t2:+.1f} t, 12x12: polarised {e_pol:.4f} t, "
          f"one flip at Q=0 {e_one:.4f} t, difference {e_one - e_pol:.4f} t")
print("success")
```

Output:

```
open triangle: polarised -1.00000 t, one flip -2.00000 t
open diamond: polarised -1.56155 t, one flip -2.30278 t
L | E_FM/t | bound/t | lowest Q=0 /t | lowest all Q /t | number of Q at minimum
3 | -3.00000 | -4.00000 | -4.00000 | -4.00000 | 1
4 | -2.00000 | -2.50000 | -3.00000 | -3.00000 | 1
5 | -2.61803 | -2.87331 | -3.41421 | -3.41421 | 1
6 | -3.00000 | -3.25000 | -3.47283 | -3.47283 | 1
9 | -3.00000 | -3.11111 | -3.42722 | -3.42722 | 1
12 | -3.00000 | -3.06250 | -3.42305 | -3.42305 | 1
L=12: next lowest level at Q other than 0: -3.40242 t
L=12: highest of the lowest levels over Q: -3.00000 t
3x3 Hubbard model extrapolated to infinite U: -4.00000 t
log slope of channel sum: numerical 0.8260, formula 0.8270
infinite lattice, Q=0: energy -3.422688 t, depth below -3t 0.422688 t
24x24 cluster, Q=0: energy -3.422688 t
rms hole-flip distance 1.474 periods; neighbour probability 0.775
inputs: t 1.0 meV, U 100.0 meV, period 8.0 nm
inputs: g 10.0, relative permittivity 5.0, temperature 1.6 K
site density 1.804e+12 cm^-2
binding 0.4227 meV = 4.905 K
rms hole-flip distance 11.79 nm
field undoing the flip, infinite U: 0.730 T
thermal energy 0.1379 meV, binding/thermal 3.07
unscreened-by-gates neighbour repulsion V 36.00 meV
6x6 infinite U: one-flip minus polarised energy -0.4728 t
U = 100.0 meV: superexchange J 0.0400 meV
  flip without hole -0.1802 meV, -4.5J -0.1800 meV
  flip with hole -0.6906 meV, due to hole -0.5104 meV
  fields undoing the flip: without hole 0.311 T, with hole 1.193 T
U-V (crude) = 64.0 meV: superexchange J 0.0625 meV
  flip without hole -0.2819 meV, -4.5J -0.2812 meV
  flip with hole -0.8123 meV, due to hole -0.5304 meV
  fields undoing the flip: without hole 0.487 T, with hole 1.403 T
second-neighbour hopping -0.1 t, 12x12: polarised -3.6000 t, one flip at Q=0 -3.8734 t, difference -0.2734 t
second-neighbour hopping +0.1 t, 12x12: polarised -2.4000 t, one flip at Q=0 -3.0507 t, difference -0.6507 t
success
```
